# The Apparent Linewidth in High-Resolution Fluorescence-Detected Absorption: a program that tests the result

```python
# RESULT UNDER TEST
# The constant-emission cut at delta = 0, the emission maximum of the pair,
# through the RIXS plane of one intermediate state
# (full lifetime width gn) and one final state (full width gf) is a product
# of two concentric Lorentzians. Its exact full width at half maximum is
#   w = sqrt((-(gn^2+gf^2) + sqrt(gn^4 + 6 gn^2 gf^2 + gf^4)) / 2),
# and the common rule W = 1/sqrt(1/gn^2 + 1/gf^2) is the full width of the
# Lorentzian with the same height and curvature at the peak.
# x     : incident photon energy minus intermediate-state resonance energy
# delta : emitted photon energy minus (intermediate - final) energy
# Energies are in eV, hbar = 1, times are in 1/eV.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
GN, GF, GA = 4.0, 2.0, 1.0


def rule_width(gn, gf):
    return 1 / np.sqrt(1 / gn**2 + 1 / gf**2)


def exact_width(gn, gf):
    root = np.sqrt(gn**4 + 6 * gn**2 * gf**2 + gf**4)
    return np.sqrt((root - gn**2 - gf**2) / 2)


def plane(x, delta, gn=GN, gf=GF):
    """Single-state map for unit transition matrix elements."""
    amplitude = 1 / (x + 0.5j * gn)
    final = gf / (2 * np.pi) / ((x - delta)**2 + gf**2 / 4)
    return abs(amplitude)**2 * final


def measured_fwhm(profile, reach):
    """Full width of a profile peaked at zero, from its half-height points."""
    half = profile(0.0) / 2
    right = brentq(lambda x: profile(x) - half, 0.0, reach, xtol=1e-11)
    left = brentq(lambda x: profile(x) - half, -reach, 0.0, xtol=1e-11)
    return right - left


def maxima(grid, values):
    inside = (values[1:-1] > values[:-2]) & (values[1:-1] > values[2:])
    return grid[1:-1][inside]


# Time propagation of ground, intermediate, and final-plus-photon amplitudes.
COUPLING = 1e-3
TIME = 60.0


def propagated_signal(x, delta):
    h = np.array([[0, COUPLING, 0],
                  [COUPLING, -x - 0.5j * GN, COUPLING],
                  [0, COUPLING, -(x - delta) - 0.5j * GF]], dtype=complex)
    c = expm(-1j * h * TIME)[:, 0]
    return GF * abs(c[2])**2 / abs(c[0])**2


largest_map_error = 0.0
for x, delta in [(0, 0), (0.7, 0), (-1.3, 0.8), (2.5, -1.0), (3.0, 3.0)]:
    predicted = 2 * np.pi * COUPLING**4 * plane(x, delta)
    error = abs(propagated_signal(x, delta) / predicted - 1)
    largest_map_error = max(largest_map_error, error)
# Remaining differences are of second order in the weak couplings.
assert largest_map_error < 1e-4

w_propagated = measured_fwhm(lambda x: propagated_signal(x, 0.0), 5.0)
w_exact = exact_width(GN, GF)
w_rule = rule_width(GN, GF)
assert abs(w_propagated - w_exact) < 1e-4
assert w_exact < w_rule < min(GN, GF)

# Curvature of the cut, by finite difference, fixes the matching Lorentzian.
step = 1e-3
second = (plane(step, 0) - 2 * plane(0, 0) + plane(-step, 0)) / step**2
w_curvature = 2 * np.sqrt(-2 * plane(0, 0) / second)
assert abs(w_curvature - w_rule) < 1e-4

print("Intermediate width gn = %.3f eV" % GN)
print("Final width gf = %.3f eV" % GF)
print("Largest relative map error, propagation: %.1e" % largest_map_error)
print("Cut width from propagation = %.4f eV" % w_propagated)
print("Exact cut width w = %.4f eV = %.3f mHartree"
      % (w_exact, 1000 * w_exact / HARTREE_EV))
print("Rule width W = %.4f eV = %.3f mHartree"
      % (w_rule, 1000 * w_rule / HARTREE_EV))
print("Width from peak curvature = %.4f eV" % w_curvature)
print("Excess of W over w = %.2f percent" % (100 * (w_rule / w_exact - 1)))


# Error of the rule for different width ratios, from measured half heights.
def rule_excess(ratio):
    gf = ratio * GN
    measured = measured_fwhm(lambda x: plane(x, 0, GN, gf), 3 * GN)
    assert abs(measured / exact_width(GN, gf) - 1) < 1e-7
    return rule_width(GN, gf) / measured - 1, measured


for ratio in (0.1, 0.25, 0.5, 1.0):
    excess, measured = rule_excess(ratio)
    print("gf/gn = %.2f: w = %.4f eV, W = %.4f eV, excess %.2f percent"
          % (ratio, measured, rule_width(GN, ratio * GN), 100 * excess))
ratios = np.logspace(-1, 1, 81)
excesses = np.array([rule_excess(r)[0] for r in ratios])
bound = np.sqrt((1 + np.sqrt(2)) / 2) - 1
assert np.all(excesses > 0)
assert abs(excesses.max() - bound) < 1e-7
assert abs(ratios[excesses.argmax()] - 1) < 1e-8
print("Largest excess in scan = %.2f percent at gf/gn = %.2f"
      % (100 * excesses.max(), ratios[excesses.argmax()]))

# Wings of the cut, compared with ordinary Lorentzians.
offset = 5.0
wing_cut = plane(offset, 0) / plane(0, 0)
wing_absorption = 1 / (1 + (2 * offset / GN)**2)
wing_matched = 1 / (1 + (2 * offset / w_rule)**2)
wing_power = np.log(plane(400, 0) / plane(200, 0)) / np.log(2)
assert abs(wing_power + 4) < 1e-3
print("Relative height %.1f eV from peak: cut %.5f" % (offset, wing_cut))
print("  Lorentzian of width gn %.5f, of width W %.5f"
      % (wing_absorption, wing_matched))
print("Power of x in far wing of cut = %.3f" % wing_power)


# Integrated spectra use the whole plane rather than one cut.
def over_emission(x):
    return quad(lambda d: plane(x, d), -np.inf, np.inf, epsabs=1e-11)[0]


def over_incident(delta):
    return quad(lambda x: plane(x, delta), -np.inf, np.inf, epsabs=1e-11)[0]


w_emission_integrated = measured_fwhm(over_emission, 8.0)
w_incident_integrated = measured_fwhm(over_incident, 8.0)
assert abs(w_emission_integrated - GN) < 1e-5
assert abs(w_incident_integrated - GN - GF) < 1e-5
print("Width after integration over emission = %.4f eV"
      % w_emission_integrated)
print("Width after integration over incident energy = %.4f eV"
      % w_incident_integrated)


# A Lorentzian analyser collects a band of emission energies.
def analysed(x):
    def integrand(d):
        return GA / (2 * np.pi) / (d**2 + GA**2 / 4) * plane(x, d)
    return quad(integrand, -np.inf, np.inf, epsabs=1e-11)[0]


w_analysed = measured_fwhm(analysed, 8.0)
assert abs(w_analysed - exact_width(GN, GF + GA)) < 1e-5
print("Analyser width = %.3f eV, resulting cut width = %.4f eV"
      % (GA, w_analysed))
print("Rule width with gf + analyser width = %.4f eV"
      % rule_width(GN, GF + GA))

# Displaced cuts: small displacement shifts the peak, a large one splits it.
small = 0.2
peak = minimize_scalar(lambda x: -plane(x, small), bounds=(-1, 1),
                       method="bounded", options={"xatol": 1e-9}).x
predicted_peak = small * GN**2 / (GN**2 + GF**2)
assert abs(peak - predicted_peak) < 1e-3
large = 8.0
wide_grid = np.linspace(-5, 13, 18001)
split = maxima(wide_grid, plane(wide_grid, large))
assert len(split) == 2
print("Emission displaced by %.2f eV: peak at %.4f eV, linear law %.4f eV"
      % (small, peak, predicted_peak))
print("Emission displaced by %.1f eV: maxima at %.3f and %.3f eV"
      % (large, split[0], split[1]))


# Several states: amplitudes add for each final state, intensities add after.
def many_state_plane(x, delta, intermediate, final, matrix):
    """Energies are offsets; matrix rows are finals, columns intermediates."""
    total = 0.0
    for row, ef in zip(matrix, final):
        amplitude = sum(m / (x - en + 0.5j * GN)
                        for m, en in zip(row, intermediate))
        lorentz = GF / (2 * np.pi) / ((x - delta - ef)**2 + GF**2 / 4)
        total = total + abs(amplitude)**2 * lorentz
    return total


separation = 2.0
levels = [0.0, separation]
grid = np.linspace(-4, 6, 1001)
separate = many_state_plane(grid, 0.0, levels, levels, np.eye(2))
shared = many_state_plane(grid, 0.0, levels, [0.0], np.ones((1, 2)))
emission = np.linspace(-200, 200, 4001)
absorption = np.array([
    many_state_plane(x, emission, levels, levels, np.eye(2)).sum()
    for x in grid]) * (emission[1] - emission[0])
peaks_separate = maxima(grid, separate)
peaks_shared = maxima(grid, shared)
peaks_absorption = maxima(grid, absorption)
assert len(peaks_absorption) == 1
assert len(peaks_separate) == 2
assert len(peaks_shared) == 1
middle = np.interp(separation / 2, grid, separate) / separate.max()
print("Two states separated by %.2f eV:" % separation)
print("  emission-integrated: %d maximum, at %.2f eV"
      % (len(peaks_absorption), peaks_absorption[0]))
print("  cut, separate finals: %d maxima, at %.2f and %.2f eV"
      % (len(peaks_separate), peaks_separate[0], peaks_separate[1]))
print("  midpoint height / maximum, separate finals = %.3f" % middle)
print("  cut, shared final: %d maximum, at %.2f eV"
      % (len(peaks_shared), peaks_shared[0]))
print("PASS")
```

Output:

```
Intermediate width gn = 4.000 eV
Final width gf = 2.000 eV
Largest relative map error, propagation: 5.0e-07
Cut width from propagation = 1.6752 eV
Exact cut width w = 1.6752 eV = 61.562 mHartree
Rule width W = 1.7889 eV = 65.739 mHartree
Width from peak curvature = 1.7889 eV
Excess of W over w = 6.79 percent
gf/gn = 0.10: w = 0.3961 eV, W = 0.3980 eV, excess 0.48 percent
gf/gn = 0.25: w = 0.9456 eV, W = 0.9701 eV, excess 2.60 percent
gf/gn = 0.50: w = 1.6752 eV, W = 1.7889 eV, excess 6.79 percent
gf/gn = 1.00: w = 2.5744 eV, W = 2.8284 eV, excess 9.87 percent
Largest excess in scan = 9.87 percent at gf/gn = 1.00
Relative height 5.0 eV from peak: cut 0.00531
  Lorentzian of width gn 0.13793, of width W 0.03101
Power of x in far wing of cut = -4.000
Width after integration over emission = 4.0000 eV
Width after integration over incident energy = 6.0000 eV
Analyser width = 1.000 eV, resulting cut width = 2.1972 eV
Rule width with gf + analyser width = 2.4000 eV
Emission displaced by 0.20 eV: peak at 0.1602 eV, linear law 0.1600 eV
Emission displaced by 8.0 eV: maxima at 0.572 and 7.879 eV
Two states separated by 2.00 eV:
  emission-integrated: 1 maximum, at 1.00 eV
  cut, separate finals: 2 maxima, at 0.06 and 1.94 eV
  midpoint height / maximum, separate finals = 0.725
  cut, shared final: 1 maximum, at 0.04 eV
PASS
```
